TRANSMITTED DOSE THROUGH AN IMPLANTATION MASK AND MINIMUM MASK THICKNESS

1. STATEMENT

Phosphorus ions of 80 keV strike a Si₃N₄ mask that covers a substrate. The transmitted fraction T is the dose that comes to rest beneath the mask, Qt, divided by the incoming dose Q. Both doses are numbers of ions per unit area.

Premises and conventions

(a) The mask is laterally uniform and keeps its thickness d during the implant. The depth z is measured from its outer surface, perpendicular to that surface and positive inwards.

(b) In Si₃N₄ of unlimited thickness the rest depths would follow the Gaussian

n(z) = Q / (√(2π) ΔRp) · exp(−(z − Rp)² / (2 ΔRp²)).

Here n is a number per unit volume, Rp is the mean depth and ΔRp is the standard deviation of the depth. The area under n over the whole z axis is Q. The part at z < 0 stands for ions that leave through the outer surface.

(c) An ion comes to rest beneath the mask if, and only if, its rest depth in unlimited Si₃N₄ would exceed d.

The symbol ∫[a→b] denotes an integral from a to b, and erfc(u) = (2/√π) ∫[u→∞] exp(−t²) dt.

Results

(1) T = ½ erfc(u), with u = (d − Rp) / (√2 ΔRp).

(2) For a permitted fraction T* between 0 and ½, the minimum thickness is d_min = Rp + k ΔRp, where k is the solution of ½ erfc(k/√2) = T*.

(3) For u > 0, T < A(u) < T · (1 + 1/(2u²)), with A(u) = exp(−u²) / (2u√π).

If the limit is set as a dose Qmax, the permitted fraction is T* = Qmax/Q.

Two values of k

T* = 10⁻⁴: k = 3.72
T* = 10⁻⁶: k = 4.75

Values in the setting

The mask is a model layer with an assumed mean depth Rp = 65 nm and an assumed standard deviation ΔRp = 22 nm for the stated ions. The thicknesses below belong to this model.

T* = 10⁻⁴: d_min = 146.8 nm
T* = 10⁻⁶: d_min = 169.6 nm

2. A WRONG ATTEMPT

The following derivation is wrong, and so is its answer. It seeks the minimum thickness for T* = 10⁻⁴.

W1. By premise (c), T = (1/Q) ∫[d→∞] n(z) dz.

W2. With the Gaussian inserted, T = 1/(√(2π) ΔRp) · ∫[d→∞] exp(−(z − Rp)² / (2 ΔRp²)) dz.

W3. With t = (z − Rp)/ΔRp, the integral becomes T = (1/√π) ∫[(d − Rp)/ΔRp→∞] exp(−t²) dt.

W4. Hence T = ½ erfc((d − Rp)/ΔRp).

W5. Setting this equal to T* gives (d − Rp)/ΔRp = 2.63, so the minimum thickness is d = 122.9 nm.

Wrong answer: 122.9 nm.

3. THE SYMPTOM

The formula in W4 contradicts the meaning of ΔRp. To see this, differentiate it with respect to d.

If the mask grows by a thin slice from d to d + δ, the ions whose rest depth lies in that slice no longer reach the substrate. The transmitted fraction therefore falls by n(d) δ/Q to first order in δ, and any correct T must satisfy

−dT/dd = n(d)/Q.

The formula in W4 gives instead

−dT/dd = 1/(√π ΔRp) · exp(−(d − Rp)² / ΔRp²).

This is a normalised Gaussian about Rp, but its variance is ΔRp²/2. Premise (b) requires ΔRp². The attempt has silently replaced the depth profile by one whose standard deviation is smaller by a factor √2.

A single number shows the same fault. At d = Rp + ΔRp, direct integration of the Gaussian gives a transmitted fraction of 0.159, whereas W4 gives 0.0786.

A check at d = Rp does not reveal the fault. There the argument of erfc is zero with or without the √2, and both formulas give ½.

4. THE FAULTY LINE

The faulty line is W3. Its substitution t = (z − Rp)/ΔRp turns the exponent into −t²/2 and dz into ΔRp dt. The line should therefore read

T = (1/√(2π)) ∫[(d − Rp)/ΔRp→∞] exp(−t²/2) dt.

W3 writes exp(−t²) and the prefactor 1/√π. These belong to another variable, (z − Rp)/(√2 ΔRp). The lower limit, however, was left in the variable t. The √2 has been used in the integrand and omitted from the limit.

5. THE MENDED DERIVATION

Proof of (1)

Start from W2, which is correct, and choose the variable that makes the exponent equal to −v²:

v = (z − Rp)/(√2 ΔRp), dz = √2 ΔRp dv.

The lower limit z = d becomes v = u = (d − Rp)/(√2 ΔRp). The prefactor becomes √2 ΔRp/(√(2π) ΔRp) = 1/√π. Thus

T = (1/√π) ∫[u→∞] exp(−v²) dv.

By the definition of erfc, the integral equals (√π/2) erfc(u). Therefore T = ½ erfc(u), which is (1).

The test of section 3 is now passed. Since the derivative of erfc(u) is −(2/√π) exp(−u²) and du/dd = 1/(√2 ΔRp),

−dT/dd = 1/(√(2π) ΔRp) · exp(−(d − Rp)² / (2 ΔRp²)) = n(d)/Q.

Proof of (2)

The derivative just found is negative for dT/dd at every d, so T falls strictly as d grows. It equals ½ at d = Rp and tends to 0 as d → ∞. For T* between 0 and ½ there is thus one thickness above Rp at which T = T*, and every thicker mask transmits less.

Write this thickness as Rp + k ΔRp. Then u = k/√2, and k follows from ½ erfc(k/√2) = T*. This is (2). The number k depends on T* alone; the ion energy and the mask material enter through Rp and ΔRp.

Proof of (3)

For u > 0, write exp(−t²) = (1/(2t)) · 2t exp(−t²) and integrate by parts:

∫[u→∞] exp(−t²) dt = exp(−u²)/(2u) − ∫[u→∞] exp(−t²)/(2t²) dt.

Division by √π gives

T = A(u) − (1/√π) ∫[u→∞] exp(−t²)/(2t²) dt.

The last integral is positive, so T < A(u). Within it 1/t² < 1/u² for t > u, so the subtracted term is smaller than T/(2u²). Hence A(u) < T + T/(2u²), which completes (3).

At the minimum thickness 1/(2u²) = 1/k². For T* = 10⁻⁴ the closed form A therefore exceeds T by less than 7.23 percent. Because A lies above T, a mask sized by A(u) = T* meets the requirement. In the setting its thickness is 147.2 nm, which is 0.34 nm more than d_min.

6. SIZE OF THE ERROR IN THE SETTING

Missing thickness

The slip solves ½ erfc(k') = T* for k' = (d − Rp)/ΔRp, whereas the correct equation is ½ erfc(k/√2) = T*. Since erfc is strictly decreasing, the two arguments are equal and k' = k/√2. The mask is too thin by

d_min − d_wrong = (1 − 1/√2) k ΔRp.

For T* = 10⁻⁴ the correct minimum is 146.8 nm and the wrong one is 122.9 nm. The shortage is 24.0 nm.

Excess dose

At the wrong thickness the correct argument is u = k'/√2 = k/2. The fraction that passes is therefore

T_wrong = ½ erfc(k/2).

For T* = 10⁻⁴ this is 0.00427, which exceeds the permitted fraction by a factor of 42.7. With an incoming dose of 10¹⁵ cm⁻², the permitted transmitted dose is 1.00 × 10¹¹ cm⁻², and the thin mask lets through 4.27 × 10¹² cm⁻².

The factor can be estimated from (3). Replacing both fractions by their closed forms gives

A(k/2) / A(k/√2) = √2 exp(k²/4).

By (3), the ratio of A to T tends to 1 as u grows, so this expression gives the leading behaviour of the excess factor for large k. For T* = 10⁻⁴ it yields 44.9. The factor grows as the requirement becomes stricter: for T* = 10⁻⁶ the correct evaluation gives 388.

A mask designed with the slip for T* = 10⁻⁶ has k' = 3.36. This is less than the 3.72 needed for T* = 10⁻⁴, so the mask fails even the weaker requirement.

A wrong approval

The slip also misjudges a mask that already exists. Take d = 130 nm. The formula in W4 gives T = 1.47 × 10⁻⁵, which would meet the limit of 10⁻⁴. The correct formula gives T = 0.00157, which does not.

The other lost factor

If the √2 is kept but the leading ½ is dropped, the formula becomes T = erfc(u). Its symptom appears at d = Rp, where it gives 1 although half of the symmetric profile lies on either side. As d → −∞ it tends to 2, which no fraction can reach.

Setting erfc(u) = T* makes the true fraction ½ erfc(u) equal to T*/2. This mask is thicker than necessary. For T* = 10⁻⁴ it has d = Rp + 3.89 ΔRp = 150.6 nm, an excess of 3.77 nm over d_min.

The two slips thus act in opposite directions. Without the √2 the mask is too thin and transmits too much; without the ½ it is too thick and transmits half of what is permitted. For T* = 10⁻⁴ the first error in thickness is 6.35 times the second.